# Why a thicker steady paralinear scale need not slow metal recession

**Q.** I have two oxide scales on the same metal, at the same temperature and in the same gas. Both grow by diffusion and evaporate at the outer face, and both have stopped thickening. One is 10 µm thick, the other 40 µm. The thicker one is the longer diffusion path, so the metal under it must be receding more slowly. I would choose the 40 µm scale.

**A.** Your argument compares path lengths. To compare fluxes you also need the ease of transport along each path. Do you know that the two scales have the same parabolic constant?

**Q.** No. In fact they differ: the thicker scale has four times the parabolic constant of the thinner one. The evaporation rates are equal. But surely thickness still counts as resistance?

**A.** It does, in the combination thickness divided by parabolic constant. Let us derive that, since everything else rests on it.

Consider a flat, dense, adherent scale of thickness \(x\). Let \(c\) be the concentration of the species that carries the growth, \(D(c)\) its diffusivity, and \(z\) the distance from the face where \(c\) is high. I assume that the concentration profile adjusts quickly compared with the growth of the scale. The flux \(J\) is then the same at every depth:
\[
J=-D(c)\frac{dc}{dz}.
\]
Multiply by \(dz\) and integrate across the scale. As \(z\) runs from 0 to \(x\), \(c\) falls from \(c_1\) to \(c_2\), and reversing the limits removes the minus sign:
\[
Jx=-\int_{c_1}^{c_2}D(c)\,dc=\int_{c_2}^{c_1}D(c)\,dc .
\]
If the gas and the metal hold the two end compositions fixed, the right side does not depend on \(x\). Hence \(J\) is proportional to \(1/x\), even when \(D\) varies with composition. Multiplying \(J\) by the oxide volume formed per unit of transported species gives the growth rate \(k/x\), which defines \(k\). Without evaporation,
\[
\frac{dx}{dt}=\frac{k}{x}\quad\Rightarrow\quad x\,dx=k\,dt\quad\Rightarrow\quad x^2=2kt
\]
for a start from bare metal. That is my convention for the parabolic constant; some data use \(x^2=k't\), with \(k'=2k\).

**Q.** So at equal thickness the second scale passes four times the flux. Now add the evaporation.

**A.** Let \(v\) be the thickness of oxide evaporated per unit time, independent of \(x\) because it is set at the outer face by the gas. Then
\[
\frac{dx}{dt}=\frac{k}{x}-v,\qquad x(0)=0. \tag{1}
\]
This is the paralinear law. Gain and loss balance at
\[
x_s=\frac{k}{v}.
\]
Below \(x_s\) growth wins and the scale thickens; above it evaporation wins and the scale thins. The steady thickness is therefore stable.

**Q.** That gives the scale. I asked about the metal.

**A.** Then we need a second balance. Let \(y\) be the thickness of metal consumed, and let one volume of metal make \(\beta\) volumes of oxide. All oxidized metal is assumed to enter the scale before any of it evaporates. Oxide is produced at the rate \(k/x\), so
\[
\beta\frac{dy}{dt}=\frac{k}{x}. \tag{2}
\]
Evaporation does not appear here directly, because it removes oxide and not metal. It acts through \(x\). At the steady thickness,
\[
\left.\frac{dy}{dt}\right|_s=\frac{k}{\beta x_s}=\frac{k}{\beta}\,\frac{v}{k}=\frac{v}{\beta}. \tag{3}
\]
The parabolic constant has cancelled. A scale of constant thickness must replace just what evaporates, and the metal supplies the replacement.

**Q.** Then where did the extra resistance of my thick scale go?

**A.** It was never there. The resistance, in the sense of the reciprocal of the growth rate, is \(x/k\). In the steady state it equals \(x_s/k=1/v\), whatever \(k\) is. The second scale is four times thicker and four times easier to cross. It became thick because it was easy to cross: it had to thicken fourfold before its growth fell to the evaporation rate.

**Q.** Put numbers on it.

**A.** Call the thin scale A and the thick one B. I take round values, \(k_A=0.1\) and \(k_B=0.4\) µm²/h, with \(v=0.01\) µm/h and \(\beta=2\) for both. Then
\[
x_{s,A}=\frac{0.1}{0.01}=10\ \text{µm},\qquad
x_{s,B}=\frac{0.4}{0.01}=40\ \text{µm}.
\]
Both resistances are 100 h/µm. Both metals recede at
\[
\frac{v}{\beta}=\frac{0.01}{2}=0.005\ \text{µm/h},
\]
which is about 44 µm per year.

**Q.** Very well, equal in the end. But B spends a long time getting there. Perhaps its thickness protects the metal on the way, so that it has lost less in total.

**A.** Add the two balances and see. Equation (1) says \(k/x=dx/dt+v\). Put that into (2):
\[
\beta\frac{dy}{dt}=\frac{dx}{dt}+v .
\]
Integrate from the start, where \(x=y=0\), with \(v\) constant:
\[
\beta y=x+vt. \tag{4}
\]
The oxide ever made is the oxide still present plus the oxide evaporated. Now subtract (4) for A from (4) for B at the same time. The term \(vt\) is common and drops out:
\[
y_B-y_A=\frac{x_B-x_A}{\beta}. \tag{5}
\]
At equal \(v\), \(\beta\) and exposure time, the thicker scale marks the greater metal loss. In the long run the difference is
\[
y_B-y_A\to\frac{k_B-k_A}{\beta v}=\frac{40-10}{2}=15\ \text{µm}.
\]

**Q.** Equation (5) settles the total only if B really is thicker throughout. Could the curves cross during the transient?

**A.** They cannot, and the solution of (1) shows why. Measure thickness in units of \(x_s\) and time in units of \(\tau=k/v^2\):
\[
x=x_sX,\qquad t=\tau\theta,\qquad \frac{x_s}{\tau}=\frac{k}{v}\,\frac{v^2}{k}=v .
\]
The left side of (1) becomes \(v\,dX/d\theta\), and \(k/x=k/(x_sX)=v/X\). Dividing by \(v\),
\[
\frac{dX}{d\theta}=\frac1X-1=\frac{1-X}{X}.
\]
Separate the variables and split the fraction:
\[
d\theta=\frac{X}{1-X}\,dX=\left(\frac{1}{1-X}-1\right)dX .
\]
Integration from \(X=0\) at \(\theta=0\) gives
\[
\theta=-\ln(1-X)-X. \tag{6}
\]
Both scales follow this one curve, on which \(X\) rises from 0 towards 1. They differ in the clock: \(\theta=v^2t/k\), so at a given \(t\) scale B has a quarter of the \(\theta\) of scale A. It is less far along, and \(X_B<X_A\).

The recession rate, from (2), is
\[
\frac{dy}{dt}=\frac{k}{\beta x_sX}=\frac{v}{\beta X}. \tag{7}
\]
The smaller \(X\) gives the larger rate. So the metal under B recedes faster at every finite time after the start. Its accumulated loss is therefore greater too, and by (5) B must then be thicker throughout.

**Q.** Can the thickness be written as a function of time, instead of time as a function of thickness?

**A.** Yes, with the Lambert function, defined by \(W(u)e^{W(u)}=u\). Set \(w=1-X\) in (6):
\[
\theta=-\ln w-1+w\quad\Rightarrow\quad \ln w-w=-1-\theta .
\]
Exponentiate, then multiply by \(-1\):
\[
we^{-w}=e^{-1-\theta}\quad\Rightarrow\quad(-w)e^{-w}=-e^{-1-\theta}.
\]
Thus \(-w\) is a Lambert function of the right side. Since \(-w\) runs from \(-1\) to 0, it is the principal branch \(W_0\), and
\[
X=1+W_0\!\left(-e^{-1-\theta}\right).
\]

**Q.** How large is the difference in rates, and how long does it last?

**A.** Start with early times. For small \(X\), \(-\ln(1-X)=X+X^2/2+\dots\), so (6) gives \(\theta\approx X^2/2\) and \(X\approx\sqrt{2\theta}\). By (7) the ratio of rates is
\[
\frac{(dy/dt)_B}{(dy/dt)_A}=\frac{X_A}{X_B}\to\sqrt{\frac{\theta_A}{\theta_B}}=\sqrt{\frac{k_B}{k_A}}=2 .
\]
At late times both \(X\) tend to 1, and so does the ratio. In between, the values are:

| \(t\) (h) | \(x_A\) (µm) | \(x_B\) (µm) | rate B/A | \(y_B-y_A\) (µm) |
|---|---|---|---|---|
| 100 | 3.8 | 8.3 | 1.85 | 2.2 |
| 1000 | 8.4 | 22.0 | 1.53 | 6.8 |
| 5000 | 10.0 | 35.3 | 1.13 | 12.6 |
| 20000 | 10.0 | 39.9 | 1.00 | 15.0 |
| 40000 | 10.0 | 40.0 | 1.00 | 15.0 |

Take the row at 1000 h. Evaporation has removed \(0.01\times1000=10\) µm of oxide from each specimen. By (4), A has lost \((8.41+10)/2=9.2\) µm of metal and B \((22.05+10)/2=16.0\) µm. As a test of (4), the loss was also found by integrating the oxidation rate \(k/(\beta x)\) over a numerical solution of (1). At all five times in the table the two agreed to within one part in \(10^5\).

**Q.** When may I call each specimen steady?

**A.** Choose a criterion, say a recession rate 1% above its final value. Then (7) requires \(X=1/1.01\), so \(1-X=0.01/1.01=1/101\). Equation (6) gives
\[
\theta=\ln101-\frac{1}{1.01}=4.615-0.990=3.625 .
\]
The time units are \(\tau_A=0.1/0.01^2=1000\) h and \(\tau_B=4000\) h. The waiting times are thus 3625 h for A and 14500 h for B. A comparison at 5000 h would catch A nearly steady and B still 13% faster than A.

**Q.** Yet I have a feeling that thick scales do protect. Is there no case in which my rule works?

**A.** There is. Write the steady rate as \(k/(\beta x_s)\). If two scales share \(k\) and \(\beta\), the thicker one does have the slower recession. But at fixed \(k\) the extra thickness can come only from a smaller \(v\), since \(x_s=k/v\).

Take a third scale C with the parabolic constant of A, 0.1 µm²/h, and a quarter of the evaporation rate, 0.0025 µm/h. Its steady thickness is \(0.1/0.0025=40\) µm, the same as that of B. Its metal recedes at \(0.0025/2=0.00125\) µm/h, a quarter of the rate under B. So B and C have equal thicknesses and a fourfold difference in recession, while A and B have a fourfold difference in thickness and equal recession. Steady thickness measures the ratio \(k/v\). To get the recession rate you need one of the two separately.

**Q.** And if there is no evaporation at all?

**A.** Then \(\tau=k/v^2\) grows without limit and no steady state is reached. Equation (4) reduces to \(y=x/\beta\), with \(x=\sqrt{2kt}\). At equal exposure time the thicker scale again records more metal consumed. What protects is a small \(k\), and a small \(k\) shows itself as a thin scale.

**Q.** Your result leans on the growth law \(k/x\). Suppose that a reaction at an interface also slows the growth.

**A.** Put it in series with the diffusion. Let \(h\) be the growth rate when the reaction alone is limiting, and suppose each step passes a rate proportional to its share of the driving force. With growth rate \(G\), diffusion uses the fraction \(Gx/k\) and the reaction the fraction \(G/h\). These add to one:
\[
G\left(\frac{x}{k}+\frac1h\right)=1\quad\Rightarrow\quad G=\frac{1}{x/k+1/h}.
\]
In the steady state \(G=v\), so
\[
\frac{x_s}{k}+\frac1h=\frac1v\quad\Rightarrow\quad x_s=k\left(\frac1v-\frac1h\right).
\]
With \(h=1\) µm/h the bracket is \(100-1=99\) h/µm. The thicknesses become 9.9 and 39.6 µm, and the excess loss \((39.6-9.9)/2=14.85\) µm. The steady recession rate is still \(G/\beta=v/\beta\).

This needs \(h>v\). If \(h<v\), even a vanishingly thin scale grows more slowly than it could evaporate. No steady scale exists, and (3) no longer applies.

**Q.** Which real system would look like this?

**A.** Chromia on chromium near 1000 °C in flowing moist oxygen is a fair setting. The oxide leaves as a volatile oxyhydroxide:
\[
\mathrm{Cr_2O_3}+\tfrac32\mathrm{O_2}+2\mathrm{H_2O}\to2\,\mathrm{CrO_2(OH)_2}.
\]
Small reactive-element additions can change transport through chromia. If they leave the outer face chemically the same, \(k\) changes while \(v\) does not, which is the comparison of A with B. My \(k\), \(v\) and \(\beta\) are rough values for this regime. Actual values of \(k\) depend strongly on purity and surface preparation, and \(v\) on steam content and flow. The flat, adherent scale is an idealization too: without reactive elements, chromia on chromium often buckles and loses contact with the metal while still hot.

We can ask what vapour pressure \(p\) this \(v\) requires. Let the vapour diffuse through a gas film of thickness \(\delta=5\) mm with diffusivity \(D_g=2\) cm²/s, its pressure being negligible at the far side. A film this thick belongs to moderate flow, of order 0.1 to 1 m/s over specimens 1 to 10 cm long; faster flow thins it. The flux is \(D_gp/(\delta RT)\). One mole of oxide, of volume \(V=29\) cm³, yields two moles of vapour, so
\[
\frac{D_gp}{\delta RT}=\frac{2v}{V}\quad\Rightarrow\quad p=\frac{2v\,\delta RT}{VD_g}\approx0.05\ \text{Pa}
\]
at 1273 K. The round value of \(D_g\) suits a light gas such as oxygen. A molecule as heavy as the oxyhydroxide probably diffuses only about half as fast, which would raise the required pressure to roughly 0.1 Pa.

**Q.** You assumed that \(v\) is the same for both specimens. Does the thick scale disturb the gas side?

**A.** For these numbers, hardly. Measured from the original metal surface, the outer face has retreated by \(y-x\). At 40000 h this is \(205-10=195\) µm for A and \(220-40=180\) µm for B. If the gas film lengthened by the full retreat, the two films would differ by 15 µm in 5 mm, or 0.3%. The retreat common to both would lengthen each film by about 4%, and slow both evaporations by about that much.

Oxygen supply is no constraint either. At an oxygen pressure of 20 kPa, the steady demand is about \(4\times10^{-6}\) of what the film can deliver. Even for B after 1 h, when growth is fast, it is about \(9\times10^{-5}\). With a rough reaction heat of 1100 kJ per mole of oxide and cooling by black-body radiation, B is then warmed by about 0.01 K.

**Q.** So a laboratory comparison would show equal late rates?

**A.** Only if the temperatures are well matched. With a rough activation energy of 60 kJ/mol, 5 K changes the evaporation rate by 2.2%. At 20000 h the model's rates differ by just 0.25%, so such a mismatch could reverse their order. The total loss is less fragile. Over 40000 h each metal loses \(0.005\times40000=200\) µm to replace evaporated oxide, and 2.2% of that is about 4 µm, against the 15 µm excess. The mismatch also changes \(k\). If B is the specimen that is off temperature, and its growth has a rough activation energy of 250 kJ/mol, this shifts the difference in loss by about 2 µm more in the same direction.

**Q.** What else could upset the model?

**A.** Cooling the specimens. Let the metal and the oxide differ in thermal expansion by a rough 2 ppm/K. Over 980 K the mismatch strain is \(\varepsilon=2\times10^{-6}\times980\approx0.2\%\). For a thin elastic scale with Young modulus \(E\) and Poisson ratio \(\nu\), strained equally in both in-plane directions and free to move at its outer face,
\[
\varepsilon=\frac{\sigma-\nu\sigma}{E}\quad\Rightarrow\quad\sigma=\frac{E\varepsilon}{1-\nu}.
\]
Each in-plane direction stores \(\sigma\varepsilon/2\) per unit volume. The energy per unit area is therefore
\[
U=x\,\sigma\varepsilon=\frac{E\varepsilon^2x}{1-\nu}.
\]
With \(E=250\) GPa and \(\nu=0.3\), this is about 14 J/m² for A and 55 J/m² for B. A rough interface fracture energy of 10 J/m² is matched at about 7 µm. Both scales hold enough energy to detach, B by the wider margin. Detachment is not certain, because it also needs a starting flaw, and creep or yielding of the metal would lower the stress.

**Q.** If they do detach, does the thick scale at last come out ahead?

**A.** No, it falls further behind. Let \(S\) be the total thickness of oxide shed. The balance (4) becomes
\[
\beta y=x+vt+S .
\]
Suppose each steady scale is shed once, completely, and then regrows to its old thickness with unchanged \(k\) and \(v\). Then \(S_B-S_A=40-10=30\) µm. The excess loss under B rises by \(30/2=15\) µm, from 15 to 30 µm. The conclusion of equal steady rates thus belongs to isothermal service with adherent scales. Repeated shedding of both would restart the transient, in which B is the faster. All this assumes that the two scales are shed equally often. A scale in compression buckles only over an unbonded patch whose radius is proportional to its thickness, so A needs a flaw a quarter as wide as B does and may be shed alone. Each such loss costs A \(10/2=5\) µm of metal, and after more than three of them B would be ahead.

**Q.** Then how should I choose between A and B for a part that stays hot?

**A.** By the loss you can allow. Suppose both scales are steady when the allowed recession is reached, at times \(t_A\) and \(t_B\). Equal \(y\) in (4) means
\[
x_{s,A}+vt_A=x_{s,B}+vt_B\quad\Rightarrow\quad t_A-t_B=\frac{x_{s,B}-x_{s,A}}{v}=\frac{30}{0.01}=3000\ \text{h}.
\]
A lasts 3000 h longer, whatever the allowance, provided that it is large enough for both to be steady. Lowering \(k\) buys that fixed extension; lowering \(v\) reduces the rate at which metal is lost for the rest of the exposure. On an alloy you would have to add the depletion of chromium beneath the scale, which this model leaves out.

**Q.** So when someone shows me a 40 µm steady scale, I should ask for its evaporation rate before I call it protective.

**A.** Yes, and for \(\beta\), which turns that rate into metal recession. If only the parabolic constant is known, \(k/(\beta x_s)\) gives the same answer, provided that diffusion through the scale alone limits the growth. With a slow interface reaction it overestimates the recession. The remaining values for this example are in the numerical output below.

## Numbers as computed

```
k_A, k_B = 0.10, 0.40 um^2/h
evaporation v = 0.010 um/h; beta = 2.0
steady thickness A, B = 10.0, 40.0 um
steady resistance x/k A, B = 100.0, 100.0 h/um
steady recession rate, both = 0.00500 um/h
same rate per 8760 h year = 43.8 um/year
time scale tau A, B = 1000, 4000 h
thickness: t (h), x_A (um), x_B (um)
  100  3.832  8.290
  1000  8.414  22.049
  5000  9.975  35.253
  20000  10.000  39.901
  40000  10.000  39.999
recession rate: t (h), A (um/h), B (um/h), B/A
  100  0.013049  0.024124  1.8488
  1000  0.005942  0.009071  1.5264
  5000  0.005012  0.005673  1.1318
  20000  0.005000  0.005012  1.0025
  40000  0.005000  0.005000  1.0000
metal lost: t (h), A (um), B (um), B-A (um)
  100  2.416  4.645  2.229
  1000  9.207  16.024  6.817
  5000  29.988  42.626  12.639
  20000  105.000  119.950  14.950
  40000  205.000  220.000  15.000
limiting excess loss B-A = 15.00 um
rate ratio B/A at 0.01 h = 1.9985
rate within 1%: A, B after 3625, 14500 h
control C: k = 0.10 um^2/h, v = 0.0025 um/h
control C: thickness 40.00 um, recession 0.00125 um/h
interface constant h = 1.0 um/h
thickness with interface step A, B = 9.90, 39.60 um
excess loss with interface step = 14.85 um
temperature = 1273 K; O2 pressure = 20.3 kPa
oxide molar volume = 29 cm^3/mol
gas film = 5.0 mm; gas diffusivity = 2.0 cm^2/s
vapour pressure needed for v = 0.0507 Pa
O2 demand/supply, steady = 3.75e-06
O2 demand/supply, B at 1 h = 8.64e-05
outer-face retreat at 40000 h A, B = 195.0, 180.0 um
retreat difference/gas film = 0.30 %
reaction heat = 1100 kJ/mol; heating at 1 h = 0.0101 K
evaporation activation energy = 60 kJ/mol
evaporation change for 5 K mismatch = 2.24 %
Young modulus = 250 GPa; Poisson ratio = 0.3
expansion difference = 2.0 ppm/K
cooling = 980 K; mismatch strain = 0.196 %
stored energy A, B = 13.7, 54.9 J/m^2
interface fracture energy = 10 J/m^2
thickness at which energies match = 7.3 um
```
